# Void growth at the blocked end of a tensile interconnect line: test program

```python
"""Void growth at the blocked end of a semi-infinite metal line.

Result under test (void length = void volume / line cross-section):
    length(t) = (2 sigma_T / B) sqrt(kappa t / pi) + v t
    kappa = D B Omega / kT,   v = D F / kT,   F = Z e rho j
sigma_T: initial uniform tension     B: effective modulus of confined line
D: effective atomic diffusivity      Omega: atomic volume
F: electron-wind force on an atom, positive when directed away from the void
The void edge is stress free. The independent road is a finite-volume
calculation of atom conservation, driven by the flux law itself.
Internal units: micrometre and hour; strain u = stress / B.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import erf

# Illustrative values for a copper damascene line under accelerated test;
# the tension is rather high for this temperature
temperature = 573.0            # K
width_nm, height_nm = 100.0, 200.0
tension_MPa = 200.0
modulus_GPa = 30.0
atomic_volume_nm3 = 0.0118
diffusivity_cm2_s = 2.0e-13
charge_number = 1.0
resistivity_uohm_cm = 4.0
current_MA_cm2 = 2.0
surface_energy = 1.7           # J/m2
line_length = 50.0             # um, for the finite-line estimate
test_time = 100.0              # h
use_temperature = 378.0        # K
activation_eV = 0.9
use_years = 10.0

thermal_energy = const.k * temperature
modulus = modulus_GPa * 1e9
atomic_volume = atomic_volume_nm3 * 1e-27
wind_force = (charge_number * const.e * resistivity_uohm_cm * 1e-8
              * current_MA_cm2 * 1e10)                        # N
D = diffusivity_cm2_s * 1e8 * 3600.0                         # um2/h
stiffness = modulus * atomic_volume / thermal_energy         # B Omega / kT
wind = wind_force / thermal_energy * 1e-6                    # F / kT, 1/um
strain_T = tension_MPa * 1e6 / modulus                       # sigma_T / B
kappa = D * stiffness                                        # um2/h
drift = D * wind                                             # um/h


def relaxation_length(time):
    return 2.0 * strain_T * np.sqrt(kappa * time / np.pi)


def void_length(time):
    return relaxation_length(time) + drift * time


def simulate(times, strain0=strain_T, force=wind, length=300.0,
             blocked=False, edge_strain=0.0, reference_strain=None,
             finite_strain=False, cells=200):
    """Atom conservation on a graded grid; returns lengths, centres, strain.

    reference_strain: if given, D grows as exp(Omega sigma / kT) and takes
    its nominal value at that strain. finite_strain: keep the changed atomic
    density in the flux and let the void edge recede."""
    grade = 7.0
    faces = length * np.expm1(grade * np.linspace(0, 1, cells + 1))
    faces /= np.expm1(grade)
    sizes = np.diff(faces)
    centres = 0.5 * (faces[1:] + faces[:-1])
    spacing = np.diff(np.concatenate(([0.0], centres)))

    def rate(_, state):
        u = state[1:]
        padded = np.concatenate(([edge_strain], u))
        gradient = np.append(np.diff(padded) / spacing, 0.0)
        u_face = np.concatenate(([edge_strain], 0.5 * (u[1:] + u[:-1]),
                                 [u[-1]]))
        mobility = np.full(cells + 1, D)
        if reference_strain is not None:
            mobility = D * np.exp(stiffness * (u_face - reference_strain))
        density = 1.0 - u_face if finite_strain else np.ones(cells + 1)
        flux = mobility * density * (stiffness * gradient + force)
        if blocked:
            flux[-1] = 0.0
        edge_speed = flux[0] / density[0]
        if finite_strain:
            flux = flux - edge_speed * density
        return np.concatenate(([edge_speed], np.diff(flux) / sizes))

    start = np.concatenate(([0.0], np.full(cells, strain0)))
    times = np.atleast_1d(times)
    run = solve_ivp(rate, (0.0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-6, atol=1e-9)
    assert run.success
    return run.y[0], centres, run.y[1:, -1]


def close(value, expected, tolerance):
    return abs(value - expected) <= tolerance * abs(expected)


# Full law and stress profile; 0.3 % allows for the grid spacing
sample_times = np.array([1.0, 10.0, 100.0])
simulated, centres, strain = simulate(sample_times)
for got, time in zip(simulated, sample_times):
    assert close(got, void_length(time), 3e-3)
profile = strain_T * erf(centres / (2 * np.sqrt(kappa * test_time)))
profile_error = np.max(np.abs(strain - profile)) / strain_T
assert profile_error < 3e-3

# Each term on its own
tension_only = simulate(test_time, force=0.0)[0][-1]
wind_only = simulate(test_time, strain0=0.0)[0][-1]
assert close(tension_only, relaxation_length(test_time), 3e-3)
assert close(wind_only, drift * test_time, 3e-3)

# Room made by the relaxing line equals the square-root term
diffusion_length = np.sqrt(kappa * test_time)
room = quad(lambda x: strain_T * (1 - erf(x / (2 * diffusion_length))),
            0, 20 * diffusion_length, epsabs=1e-12, limit=200)[0]
assert close(room, relaxation_length(test_time), 1e-6)

# Reversed current: largest void at a quarter of the closing time
crossover = 4 * strain_T**2 * kappa / (np.pi * drift**2)
peak_length = strain_T**2 * kappa / (np.pi * drift)
reverse_times = crossover * np.linspace(0.01, 1.0, 100)
reversed_lengths = simulate(reverse_times, force=-wind)[0]
peak_index = np.argmax(reversed_lengths)
assert abs(reverse_times[peak_index] / crossover - 0.25) < 0.025
assert close(reversed_lengths[peak_index], peak_length, 1e-2)
assert abs(reversed_lengths[-1]) < 2e-2 * peak_length

# Void in mid-line: two sides with opposite wind
other_side = simulate(test_time, force=-wind)[0][-1]
midline = simulated[-1] + other_side
assert close(midline, 2 * relaxation_length(test_time), 3e-3)

# Finite line with a blocked far end: final void length
saturation_tension = strain_T * line_length
saturation_wind = wind * line_length**2 / (2 * stiffness)
saturation = saturation_tension + saturation_wind
late_time = 5 * line_length**2 / kappa
finite_run = simulate(np.array([test_time, late_time]),
                      length=line_length, blocked=True)[0]
assert close(finite_run[-1], saturation, 3e-3)

# Sizes of neglected effects, against the simulation of the simple model
baseline = simulated[-1]
edge_tension_MPa = surface_energy / (0.5 * width_nm * 1e-9) / 1e6
effects = {
    "D rises with tension, D given at zero stress":
        simulate(test_time, reference_strain=0.0)[0][-1],
    "D rises with tension, D given at initial tension":
        simulate(test_time, reference_strain=strain_T)[0][-1],
    "capillary tension at void edge":
        simulate(test_time,
                 edge_strain=edge_tension_MPa * 1e6 / modulus)[0][-1],
    "blocked far end of finite line": finite_run[0],
    "moving edge and finite strain, density linear in stress":
        simulate(test_time, finite_strain=True)[0][-1],
}

# Use temperature: same tension, resistivity and current density
arrhenius = np.exp(-activation_eV * const.e / const.k
                   * (1 / use_temperature - 1 / temperature))
use_scale = arrhenius * temperature / use_temperature
use_hours = use_years * 365.25 * 24
use_relax = relaxation_length(use_hours * use_scale)
use_wind = drift * use_scale * use_hours

area = width_nm * height_nm
print(f"temperature: {temperature:.0f} K")
print(f"line width, height: {width_nm:.0f}, {height_nm:.0f} nm")
print(f"cross-section: {area:.0f} nm2")
print(f"initial tension: {tension_MPa:.0f} MPa")
print(f"effective modulus: {modulus_GPa:.0f} GPa")
print(f"atomic volume: {atomic_volume_nm3:.4f} nm3")
print(f"diffusivity: {diffusivity_cm2_s:.1e} cm2/s")
print(f"effective charge number (magnitude): {charge_number:.1f}")
print(f"resistivity: {resistivity_uohm_cm:.1f} uohm cm")
print(f"current density: {current_MA_cm2:.1f} MA/cm2")
print(f"thermal energy kT: {thermal_energy / const.e:.5f} eV")
print(f"wind force F: {wind_force / const.e * 1e-9:.3e} eV/nm")
print(f"wind stress gradient F/Omega: "
      f"{wind_force / atomic_volume * 1e-12:.3f} MPa/um")
print(f"sigma_T/B: {strain_T:.5f} (no unit)")
print(f"B Omega/kT: {stiffness:.2f} (no unit)")
print(f"stress diffusivity kappa: {kappa:.3f} um2/h")
print(f"drift velocity v: {drift * 1e3:.4f} nm/h")
for time, got in zip(sample_times, simulated):
    print(f"t = {time:.0f} h: relaxation {relaxation_length(time)*1e3:.2f},"
          f" wind {drift*time*1e3:.2f}, sum {void_length(time)*1e3:.2f},"
          f" simulated {got*1e3:.2f} nm")
print(f"void volume at {test_time:.0f} h: "
      f"{void_length(test_time)*1e3*area:.3e} nm3 = "
      f"{void_length(test_time)*area*1e-6:.5f} um3")
print(f"sqrt(kappa t) at {test_time:.0f} h: {diffusion_length:.2f} um")
print(f"largest profile error / sigma_T: {profile_error:.1e} (no unit)")
print(f"simulated, tension only: {tension_only*1e3:.2f} nm")
print(f"simulated, wind only: {wind_only*1e3:.2f} nm")
print(f"room made by relaxing line (quadrature): {room*1e3:.2f} nm")
print(f"crossover (closing) time: {crossover:.1f} h")
print(f"reversed current, time of largest void: {crossover/4:.1f} h")
print(f"reversed current, largest void length: {peak_length*1e3:.2f} nm")
print(f"mid-line void at {test_time:.0f} h, simulated: "
      f"{midline*1e3:.2f} nm")
print(f"finite line length: {line_length:.0f} um")
print(f"final void length: tension part {saturation_tension*1e3:.1f}, "
      f"wind part {saturation_wind*1e3:.1f}, sum {saturation*1e3:.1f} nm")
print(f"final void length, simulated: {finite_run[-1]*1e3:.1f} nm")
print(f"Omega sigma_T/kT: {stiffness*strain_T:.3f} (no unit)")
print(f"D ratio, initial tension to zero stress: "
      f"{np.exp(stiffness*strain_T):.3f} (no unit)")
print(f"surface energy: {surface_energy:.1f} J/m2")
print(f"capillary tension, edge radius half the width: "
      f"{edge_tension_MPa:.1f} MPa")
print(f"Change of void length at {test_time:.0f} h from neglected effects:")
for name, value in effects.items():
    print(f"  {name}: {100*(value/baseline - 1):+.2f} %")
print(f"time scale to equalize stress over height (isotropic D): "
      f"{(height_nm*1e-3)**2/kappa*3600:.1f} s")
print(f"use temperature: {use_temperature:.0f} K")
print(f"activation energy: {activation_eV:.1f} eV")
print(f"use time: {use_years:.0f} years")
print(f"diffusivity at use: {diffusivity_cm2_s*arrhenius:.2e} cm2/s")
print(f"void length at use: relaxation {use_relax*1e3:.1f}, "
      f"wind {use_wind*1e3:.1f}, sum {(use_relax+use_wind)*1e3:.1f} nm")
print("finished without a failed check")
```

Running it gives:

```
temperature: 573 K
line width, height: 100, 200 nm
cross-section: 20000 nm2
initial tension: 200 MPa
effective modulus: 30 GPa
atomic volume: 0.0118 nm3
diffusivity: 2.0e-13 cm2/s
effective charge number (magnitude): 1.0
resistivity: 4.0 uohm cm
current density: 2.0 MA/cm2
thermal energy kT: 0.04938 eV
wind force F: 8.000e-07 eV/nm
wind stress gradient F/Omega: 10.862 MPa/um
sigma_T/B: 0.00667 (no unit)
B Omega/kT: 44.75 (no unit)
stress diffusivity kappa: 3.222 um2/h
drift velocity v: 1.1665 nm/h
t = 1 h: relaxation 13.50, wind 1.17, sum 14.67, simulated 14.67 nm
t = 10 h: relaxation 42.70, wind 11.67, sum 54.36, simulated 54.36 nm
t = 100 h: relaxation 135.02, wind 116.65, sum 251.68, simulated 251.67 nm
void volume at 100 h: 5.034e+06 nm3 = 0.00503 um3
sqrt(kappa t) at 100 h: 17.95 um
largest profile error / sigma_T: 1.9e-05 (no unit)
simulated, tension only: 135.01 nm
simulated, wind only: 116.65 nm
room made by relaxing line (quadrature): 135.02 nm
crossover (closing) time: 134.0 h
reversed current, time of largest void: 33.5 h
reversed current, largest void length: 39.07 nm
mid-line void at 100 h, simulated: 270.03 nm
finite line length: 50 um
final void length: tension part 333.3, wind part 452.6, sum 785.9 nm
final void length, simulated: 785.9 nm
Omega sigma_T/kT: 0.298 (no unit)
D ratio, initial tension to zero stress: 1.348 (no unit)
surface energy: 1.7 J/m2
capillary tension, edge radius half the width: 34.0 MPa
Change of void length at 100 h from neglected effects:
  D rises with tension, D given at zero stress: +11.44 %
  D rises with tension, D given at initial tension: -10.59 %
  capillary tension at void edge: -9.12 %
  blocked far end of finite line: -1.18 %
  moving edge and finite strain, density linear in stress: +0.16 %
time scale to equalize stress over height (isotropic D): 44.7 s
use temperature: 378 K
activation energy: 0.9 eV
use time: 10 years
diffusivity at use: 1.65e-17 cm2/s
void length at use: relaxation 44.7, wind 12.8, sum 57.5 nm
finished without a failed check
```
